# Oxide charge and work-function difference from two flatband voltages

## The problem

Two metal–oxide–semiconductor capacitors share the same gate metal, semiconductor and doping. Their SiO2 layers have thicknesses $t_1=20$ nm and $t_2=50$ nm, and their flatband voltages are $V_1=-0.5$ V and $V_2=-1.0$ V. The flatband voltage is the gate voltage, measured against the semiconductor bulk, at which the semiconductor has neither an internal field nor band bending.

Assume that the only charge in the oxide is a sheet at the oxide/semiconductor interface, with the same density in both samples. Find its sign and density, and the work-function difference between gate and semiconductor. How far can the answer be trusted?

The relative permittivity of SiO2 is taken as $\varepsilon=3.9$. The algebra is in atomic units, where $e=1$ and $4\pi\epsilon_0=1$, so that $1/\epsilon_0=4\pi$. To insert voltages in V and lengths in nm, one replaces $4\pi$ by

$$\frac{e}{\epsilon_0}=18.095\ \text{V nm}.$$

Sheet densities then come out in nm$^{-2}$, and $1\ \text{nm}^{-2}=10^{14}\ \text{cm}^{-2}$.

## A first estimate by scaling

A sheet of $N$ elementary charges per area produces an oxide field of order $4\pi N/\varepsilon$. Across a thickness $t$ this gives a voltage of order $4\pi Nt/\varepsilon$. Positive charge at the interface attracts electrons into the semiconductor, so a negative gate voltage is needed to restore flat bands. The negative data therefore suggest positive charge.

If the work-function difference is ignored, each sample gives its own estimate,

$$N_i^{\text{est}}=-\frac{\varepsilon V_i}{4\pi t_i}.$$

For the two samples,

$$N_1^{\text{est}}=\frac{3.9\times0.5}{18.095\times20}\ \text{nm}^{-2}=5.4\times10^{11}\ \text{cm}^{-2},$$

$$N_2^{\text{est}}=\frac{3.9\times1.0}{18.095\times50}\ \text{nm}^{-2}=4.3\times10^{11}\ \text{cm}^{-2}.$$

The estimates share an order of magnitude, but they disagree. A voltage proportional to thickness would grow by a factor of 2.5 between the samples, whereas the data grow by a factor of 2. Within the sheet model, a part of the voltage must be independent of thickness.

## The exact solution of the sheet model

**Potential balance.** Let $\psi_G$ and $\psi_S$ be the electrostatic potentials of the gate and the semiconductor bulk, and $\Phi_G$ and $\Phi_S$ their work functions. An electron has charge $-1$, so its local vacuum energy is $-\psi$. The Fermi level lies one work function below that energy:

$$E_{F,G}=-\psi_G-\Phi_G,\qquad E_{F,S}=-\psi_S-\Phi_S.$$

A voltmeter reads the difference of Fermi levels divided by the electron's charge:

$$V_G=-(E_{F,G}-E_{F,S})=\psi_G-\psi_S+W,\qquad W=\Phi_G-\Phi_S.$$

Hence $\psi_G-\psi_S=V_G-W$. In ordinary units $W$ is the work-function difference divided by $e$, and is a voltage. Interface dipoles are assumed absent; a fixed dipole step would simply be added to $W$.

**Gauss's law.** Let $x$ run from the gate at $x=0$ to the semiconductor at $x=t$. At flatband the field just inside the semiconductor is zero. The displacement jumps by $4\pi N$ across the sheet, so the field $\mathcal E$ just inside the oxide obeys

$$0-\varepsilon\mathcal E=4\pi N,\qquad \mathcal E=-\frac{4\pi N}{\varepsilon}.$$

For positive $N$ the field points towards the gate, which carries the compensating charge $-N$. There is no other charge in the oxide, so the field is uniform. Its magnitude is written $F=4\pi N/\varepsilon$.

**Flatband voltage.** Since $\mathcal E=-d\psi/dx$, the potential rises by $Ft$ from gate to interface. The flat semiconductor adds nothing, so $\psi_G-\psi_S=-Ft$. The potential balance gives

$$V_{FB}(t)=W-Ft=W-\frac{4\pi N}{\varepsilon}\,t. \tag{1}$$

The flatband voltage is a straight line in thickness. Its slope gives the charge and its intercept at $t=0$ gives $W$.

**The charge.** Subtracting equation (1) for the two samples removes $W$:

$$V_1-V_2=\frac{4\pi N}{\varepsilon}(t_2-t_1)
\quad\Longrightarrow\quad
N=\frac{\varepsilon\,(V_1-V_2)}{4\pi\,(t_2-t_1)}. \tag{2}$$

With the data,

$$N=\frac{3.9\times0.5}{18.095\times30}\ \text{nm}^{-2}=3.59\times10^{-3}\ \text{nm}^{-2}=3.6\times10^{11}\ \text{cm}^{-2}.$$

The sign is positive. In atomic units the density is $1.01\times10^{-5}$ per square bohr.

**The work-function difference.** Multiply the equation for $V_1$ by $t_2$, the equation for $V_2$ by $t_1$, and subtract. The terms in $F$ cancel, because both are $Ft_1t_2$:

$$V_1t_2-V_2t_1=W(t_2-t_1)
\quad\Longrightarrow\quad
W=\frac{V_1t_2-V_2t_1}{t_2-t_1}. \tag{3}$$

Therefore

$$W=\frac{(-0.5)(50)-(-1.0)(20)}{30}\ \text{V}=\frac{-5}{30}\ \text{V}=-0.17\ \text{V}.$$

The gate work function is 0.17 eV smaller than that of the semiconductor. The permittivity does not enter equation (3), so an error in $\varepsilon$ leaves $W$ alone. It changes $N$ in proportion if the thicknesses are measured independently of $\varepsilon$. If they are instead deduced from the oxide capacitance with the same $\varepsilon$, only $\varepsilon/t$ enters and $N$ is unchanged too.

## Comparing the estimate with the solution

Equation (1) gives $N=\varepsilon(W-V_i)/(4\pi t_i)$ for either sample. Dividing the estimate by this, and using $V_i=W-Ft_i$, gives

$$\frac{N_i^{\text{est}}}{N}=\frac{V_i}{V_i-W}=1-\frac{W}{Ft_i}.$$

Here $F=0.5\ \text{V}/30\ \text{nm}=16.7$ mV/nm, so $|W|/F=10$ nm. The ratio is $1+10/20=1.5$ for the thin oxide and $1+10/50=1.2$ for the thick one. The estimate assigns to charge a voltage that belongs to the work functions, and the error falls as $1/t$.

The estimate is good when $Ft\gg|W|$. If $N$ were positive and $W$ also positive, an oxide thinner than $W/F$ would have a positive flatband voltage, and the estimate would give the wrong sign of charge. The difference in equation (2) avoids this fault, provided that $W$ and $N$ are common to both samples.

## Measurement error

Suppose each voltage has a standard error $s_V=10$ mV and each thickness a standard error $s_t=0.5$ nm, all independent. If a recorded thickness is too large by $\delta t_i$, the true line at that thickness lies lower by $F\delta t_i$. The recorded point therefore lies above the line by

$$r_i=\delta V_i+F\,\delta t_i,$$

with standard deviation

$$s=\sqrt{s_V^2+F^2s_t^2}=\sqrt{10^2+8.3^2}\ \text{mV}=13\ \text{mV}.$$

To first order, the fitted field magnitude changes by $(r_1-r_2)/(t_2-t_1)$ and the intercept by $(r_1t_2-r_2t_1)/(t_2-t_1)$. Adding independent variances gives

$$\frac{s_N}{N}=\frac{\sqrt2\,s}{|V_1-V_2|}=3.7\,\%,\qquad
s_W=s\,\frac{\sqrt{t_1^2+t_2^2}}{t_2-t_1}=0.023\ \text{V}.$$

Thus $N=(3.6\pm0.1)\times10^{11}$ cm$^{-2}$ and $W=-0.17\pm0.02$ V within the sheet model. These errors say nothing about whether the model is right: two points always fit a line with two free parameters.

## When the charge is elsewhere

Let the oxide contain a charge density $\rho(x)$, including any sheets. At flatband, Gauss's law applied between $x$ and the field-free semiconductor gives

$$\mathcal E(x)=-\frac{4\pi}{\varepsilon}\int_x^t\rho(x')\,dx'.$$

The gate potential is $\psi_G-\psi_S=\int_0^t\mathcal E\,dx$. Exchanging the order of integration, each charge at $x'$ is counted over the interval $0<x<x'$, which has length $x'$. Hence

$$V_{FB}=W-\frac{4\pi}{\varepsilon}\int_0^t x'\rho(x')\,dx'. \tag{4}$$

A charge counts in proportion to its distance from the gate.

**A displaced sheet.** If the sheet lies a fixed distance $d$ from the semiconductor, its distance from the gate is $t-d$, and

$$V_{FB}=(W+Fd)-Ft.$$

The slope, and so the extracted $N$, is unchanged. The apparent $W$ rises by $Fd$, which is 17 mV for $d=1$ nm. A sheet at a fixed distance $d$ from the gate contributes $-Fd$ at every thickness. It shifts the intercept and is invisible in the slope.

**Uniform bulk charge.** Let a uniform density $n$ accompany an interface sheet $N_b$, with a true work-function difference $W_b$. Since $\int_0^t x'\,dx'=t^2/2$, equation (4) gives

$$V_{FB}=W_b-\frac{4\pi N_b}{\varepsilon}t-\frac{2\pi n}{\varepsilon}t^2.$$

To see what the two samples reveal, write

$$t^2=(t_1+t_2)t-t_1t_2+(t-t_1)(t-t_2).$$

The last term vanishes at both measured thicknesses. Matching the remaining line to equation (1) gives

$$N_b=N-\frac{n(t_1+t_2)}2,\qquad W_b=W-\frac{2\pi n}{\varepsilon}t_1t_2.$$

Every value of $n$ thus fits the same two data. For $n=10^{16}$ cm$^{-3}=10^{-5}$ nm$^{-3}$, the sheet density falls by $10^{-5}\times35$ nm$^{-2}$, or $3.5\times10^{10}$ cm$^{-2}$, to $3.24\times10^{11}$ cm$^{-2}$. With $2\pi n/\varepsilon$ equal to $18.095\times10^{-5}/(2\times3.9)=2.32\times10^{-5}$ V/nm$^2$, the work-function difference becomes $-0.190$ V.

A third thickness $t_3$ separates the two models, because it departs from the line by

$$\Delta V=-\frac{2\pi n}{\varepsilon}(t_3-t_1)(t_3-t_2).$$

At $t_3=100$ nm the sheet model predicts $-1.83$ V, and the model with bulk charge predicts $-1.93$ V. The difference of 93 mV must be compared with the error of the extrapolation. The line through the first two points has weights $-50/30$ and $80/30$ at 100 nm. Including the third point's own error, the standard deviation is

$$13\ \text{mV}\times\sqrt{1+(50/30)^2+(80/30)^2}=43\ \text{mV}.$$

The departure is about two standard deviations, so a single extra sample would give only moderate evidence for this amount of bulk charge.

## Real capacitors: silicon and silicon carbide

The data suit an aluminium gate on thermal SiO2 and n-type silicon. Take a donor density $N_D=10^{16}$ cm$^{-3}$, fully ionized, and rough values of 4.1 eV for the aluminium work function, 4.05 eV for the silicon electron affinity $\chi$ and $m=1.08$ electron masses for the density-of-states mass. For non-degenerate electrons, in atomic units,

$$E_C-E_F=k_BT\ln\frac{N_C}{N_D},\qquad N_C=2\left(\frac{m k_BT}{2\pi}\right)^{3/2}.$$

This gives $E_C-E_F=0.205$ eV at 300 K. The expected difference is then $4.1-(4.05+0.205)\approx-0.16$ eV, or $W\approx-0.16$ V. The extracted value is close, but the rough inputs make this a test of plausibility only. At 450 K, with affinity, metal work function and mass held fixed, $E_C-E_F=0.332$ eV and $W=-0.28$ V. Both samples should therefore be measured at nearly the same temperature. Near 300 K, under the same assumptions, warming the thick sample alone by 10 K lowers its $W$ by 8 mV and raises the extracted $N$ by 1.6 %.

The extraction also assumes that both oxides carry equal charge. If the thicker one has $N(1+\delta)$ while the thinner has $N$, equations (2) and (3) return

$$N_{\text{app}}=N\left(1+\frac{\delta\,t_2}{t_2-t_1}\right),\qquad
W_{\text{app}}=W+\delta F\frac{t_1t_2}{t_2-t_1}.$$

For $\delta=0.1$ and the present $F$, the apparent charge is 17 % too large relative to the thinner sample, and the apparent $W$ is too high by 0.06 V. Here $F$ is the true field of the thinner sample; if the given data themselves came from such unequal samples, the true $F$ would be smaller by the factor 1.17 and the shift in $W$ would be 0.05 V. Both shifts exceed the measurement errors above.

Interface traps also matter, since $N$ is the net charge at flatband, including trapped electrons. If trap occupation is uncertain over 0.2 eV, a rough trap density of $10^{11}$ cm$^{-2}$eV$^{-1}$ for silicon makes $2\times10^{10}$ cm$^{-2}$ uncertain, or 6 % of $N$. For silicon carbide with a rough $10^{12}$ cm$^{-2}$eV$^{-1}$, the same window gives 56 %. The window can be much wider there, because traps deep in a wide gap may emit too slowly at room temperature to reach equilibrium during the measurement. The net $N$ may then differ greatly from the fixed charge.

The same voltages on n-type 4H-SiC would call for caution. With the same doping, again taken as fully ionized, a rough affinity of 3.3 eV and a rough mass of 0.77 electron masses, $E_C-E_F=0.192$ eV at 300 K. An aluminium gate should then give $W=4.1-3.3-0.192=+0.61$ V, far from the extracted value. Imposing this $W$ in equation (1) gives $1.2\times10^{12}$ cm$^{-2}$ from the thin oxide and $6.9\times10^{11}$ cm$^{-2}$ from the thick one. A common interface sheet as the only oxide charge and the expected $W$ could not both hold. Other charge could reconcile them: by the bulk-charge formulas above, a common sheet of $1.5\times10^{12}$ cm$^{-2}$ with a uniform bulk density of $-3.3\times10^{17}$ cm$^{-3}$ fits both voltages. The affinity is also uncertain. A value of 3.6 eV gives $W=+0.31$ V and charges of $8.7\times10^{11}$ and $5.6\times10^{11}$ cm$^{-2}$, which still disagree.

At flatband, breakdown and direct tunnelling are negligible here. The flatband field, 0.17 MV/cm, is about 2 % of a rough breakdown field of 10 MV/cm. For tunnelling through the 20 nm oxide, take a rough barrier $B=3.1$ eV and an oxide mass $m_{ox}$ of 0.4 electron masses. The barrier falls by 0.33 eV across the layer, and numerical integration of the semiclassical exponent gives

$$2\int_0^{t_1}\sqrt{2m_{ox}(B-Fx)}\,dx\approx220.$$

With these rough inputs the transmission is roughly $e^{-220}$. The exponent ranges from about 190 to 250 for oxide masses of 0.3 to 0.5, and a two-band dispersion across a 9 eV gap lowers 220 to about 180. The transmission is negligible in every case. In this example the doubtful points are the location of the charge, its equality in the two samples and the occupation of interface traps. Direct tunnelling is not among them, but leakage through oxide defects is not covered by this estimate.
